# Comment on inferring inversion from a capacitance rise in p-type InGaAs: verification in Python

```python
# RESULT UNDER TEST: at fixed gate bias a trap level exchanging holes with the
# valence band has the same admittance as an electron layer fed at a finite rate.
# Complex capacitance = C - i G/omega = Cox (CD + B) / (Cox + CD + B), where
# Cox: oxide, CD: depletion capacitance, B = Cb / (1 + i omega tau): trap or
# electron branch. psi: surface potential (V), beta = q/(kT), lengths in cm.
# Traps: density NT (cm^-2), energy ET above the valence band, occupancy f.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q = const.e
T = 300.0
beta = q / (const.k * T)
GAP, EPS_R = 0.75, 14.0
eps = EPS_R * const.epsilon_0 / 100
NC, NV, NA = 2e17, 8e18, 1e17
COX = 1e-6
NT, ET, CP = 1e12, 0.35, 1e-9
MASS, SUBBAND = 0.04, 0.10
ni2 = NC * NV * np.exp(-beta * GAP)
emission = CP * NV * np.exp(-beta * ET)


def bulk_fermi(doping):
    return np.log(NV / doping) / beta


def field(psi, doping):
    return np.sqrt(2 * q * doping / eps * (psi + (np.exp(-beta * psi) - 1) / beta))


def depletion_cap(psi, doping):
    return q * doping * (1 - np.exp(-beta * psi)) / field(psi, doping)


def occupancy(psi):
    return 1 / (1 + np.exp(beta * (ET - bulk_fermi(NA) - psi)))


def trap_branch(psi):
    f = occupancy(psi)
    return q * beta * NT * f * (1 - f), emission + CP * NA * np.exp(-beta * psi)


def terminal(cd, branch):
    return COX * (cd + branch) / (COX + cd + branch)


def trap_terminal(psi, omega):
    cap, rate = trap_branch(psi)
    return terminal(depletion_cap(psi, NA), cap / (1 + 1j * omega / rate))


def gate_voltage(psi, doping, sheet):
    return psi + (eps * field(psi, doping) + q * sheet) / COX


def transition_rate(psi):
    cap, rate = trap_branch(psi)
    return rate * (1 + cap / (COX + depletion_cap(psi, NA)))


def simulate(omega, psi0, doping, sheet0, sheet_rate, slowest):
    """Nonlinear time integration; returns C - i G/omega from the gate charge."""
    amplitude = 5e-4
    v0 = gate_voltage(psi0, doping, sheet0)
    period = 2 * np.pi / omega

    def surface(t, y):
        v = v0 + amplitude * np.sin(omega * t)
        s = sheet0 * (1 + y)
        return brentq(lambda u: gate_voltage(u, doping, s) - v,
                      psi0 - 0.05, psi0 + 0.05, xtol=1e-14)

    def rhs(t, y):
        return [sheet_rate(sheet0 * (1 + y[0]), surface(t, y[0])) / sheet0]

    waits = int(np.ceil(15 * omega / (2 * np.pi * slowest)))
    times = (waits + np.arange(64) / 64) * period
    sol = solve_ivp(rhs, (0, (waits + 1) * period), [0.0], method="DOP853",
                    t_eval=times, rtol=1e-8, atol=1e-11, max_step=period / 20)
    assert sol.success
    charge = np.array([COX * (v0 + amplitude * np.sin(omega * t) - surface(t, y))
                       for t, y in zip(times, sol.y[0])])
    charge -= charge.mean()
    return 2j * np.mean(charge * np.exp(-1j * omega * times)) / amplitude


def trap_rate(s, psi, electron_capture=0.0):
    holes = NA * np.exp(-beta * psi)
    electrons = ni2 / NA * np.exp(beta * psi)
    n1 = NC * np.exp(-beta * (GAP - ET))
    return (emission * (NT - s) - CP * holes * s
            + electron_capture * (electrons * (NT - s) - n1 * s))


def poisson(psi_s):
    """Finite-difference Poisson with electrons: (negative charge, electron sheet)."""
    x = np.linspace(0, 3e-5, 3001)
    h = x[1] - x[0]
    width = np.sqrt(2 * eps * psi_s / (q * NA))
    psi = psi_s * np.clip(1 - x / width, 0, None) ** 2
    nb = ni2 / NA
    for _ in range(60):
        hole, elec = NA * np.exp(-beta * psi), nb * np.exp(beta * psi)
        rho = q * (hole - NA + nb - elec)
        res = (psi[2:] - 2 * psi[1:-1] + psi[:-2]) / h**2 + rho[1:-1] / eps
        band = np.ones((3, len(res))) / h**2
        band[1] = -2 / h**2 - q * beta * (hole + elec)[1:-1] / eps
        step = solve_banded((1, 1), band, -res)
        psi[1:-1] += step
        if np.max(np.abs(step)) < 1e-12:
            break
    assert np.max(np.abs(step)) < 1e-10
    rho = q * (NA * np.exp(-beta * psi) - NA + nb - nb * np.exp(beta * psi))
    return -trapezoid(rho, x), trapezoid(nb * (np.exp(beta * psi) - 1), x)


# Bias at which the surface Fermi level meets the trap level
psi0 = ET - bulk_fermi(NA)
cd0 = depletion_cap(psi0, NA)
ct0, rate0 = trap_branch(psi0)
omega0 = transition_rate(psi0)
p_surface = NA * np.exp(-beta * psi0)
n_surface = ni2 / p_surface
q_plus, q_minus = poisson(psi0 + 1e-3)[0], poisson(psi0 - 1e-3)[0]
cd_numeric = (q_plus - q_minus) / 2e-3
electron_sheet = poisson(psi0)[1]
assert abs(cd_numeric / cd0 - 1) < 2e-3
assert electron_sheet < 1e-6 * NT

# Electron layer that would be inferred from the same admittance
N2D = MASS * const.m_e * const.k * T / (np.pi * const.hbar**2) * 1e-4
filling = ct0 / (q * beta * N2D)
assert 0 < filling < 1


def layer_edge(doping):
    return GAP + SUBBAND - bulk_fermi(doping)


def layer_psi(doping):
    return layer_edge(doping) + np.log(filling / (1 - filling)) / beta


na_inv = brentq(lambda d: depletion_cap(layer_psi(d), d) / cd0 - 1, 1e16, 5e18)
psi_inv = layer_psi(na_inv)


def layer_density(psi):
    return N2D * np.log1p(np.exp(beta * (psi - layer_edge(na_inv))))


n_inv = layer_density(psi_inv)
supply = n_inv * rate0


def layer_rate(s, psi):
    return supply * (1 - s / layer_density(psi))


# Two separate nonlinear simulations against the small-signal formula
comparison = []
for ratio in (0.3, 1.0, 3.0):
    w = ratio * omega0
    trap = simulate(w, psi0, NA, NT / 2, trap_rate, omega0)
    layer = simulate(w, psi_inv, na_inv, n_inv, layer_rate, omega0)
    formula = trap_terminal(psi0, w)
    assert abs(trap - formula) < 1e-3 * abs(formula)
    assert abs(layer - formula) < 1e-3 * abs(formula)
    comparison.append((w / (2 * np.pi), trap, layer, formula))
    psi_b = psi0 + 0.03
    wb = ratio * transition_rate(psi_b)
    other = simulate(wb, psi_b, NA, NT * occupancy(psi_b), trap_rate,
                     transition_rate(psi_b))
    assert abs(other / trap_terminal(psi_b, wb) - 1) < 1e-3

# Electron exchange with equal capture coefficient must hardly matter
both = simulate(omega0, psi0, NA, NT / 2,
                lambda s, u: trap_rate(s, u, CP), omega0)
exchange_change = abs(both / comparison[1][1] - 1)
assert exchange_change < 0.01


# Hump: static charge curve against formula, then frequency dependence
def static_trap_psi(v):
    return brentq(lambda u: gate_voltage(u, NA, NT * occupancy(u)) - v, 0.01, 1.5)


grid = np.linspace(0.03, 0.45, 2101)
c_low = trap_terminal(grid, 0.0).real
before = np.where(grid < psi0)[0]
i_valley = before[np.argmin(c_low[before])]
i_peak = i_valley + np.argmax(c_low[i_valley:])
assert 0 < i_valley < i_peak < len(grid) - 1
psi_valley, psi_peak = grid[i_valley], grid[i_peak]
v_peak = gate_voltage(psi_peak, NA, NT * occupancy(psi_peak))
psi_after = static_trap_psi(v_peak + 0.3)
for u in (psi_valley, psi_peak, psi_after):
    v = gate_voltage(u, NA, NT * occupancy(u))
    dv = 1e-4
    slope = 1 - (static_trap_psi(v + dv) - static_trap_psi(v - dv)) / (2 * dv)
    assert abs(COX * slope / trap_terminal(u, 0.0).real - 1) < 1e-3
mega = 2 * np.pi * 1e6
assert trap_terminal(psi_peak, mega).real < trap_terminal(psi_valley, mega).real
assert trap_terminal(psi_after, 0.0).real < trap_terminal(psi_peak, 0.0).real


# Peaks of G/omega and -dC/dln(omega): one delay versus a trap continuum
def peaks(omega, response):
    loss = -response.imag
    drop = -np.gradient(response.real, np.log(omega))
    return loss, drop


def step_height(cd, branch):
    return terminal(cd, branch) - terminal(cd, 0.0)


omegas = omega0 * np.logspace(-4, 4, 4001)
loss1, drop1 = peaks(omegas, trap_terminal(psi0, omegas))
step0 = step_height(cd0, ct0)
assert abs(loss1.max() / (step0 / 2) - 1) < 1e-4
assert abs(drop1.max() / (step0 / 2) - 1) < 1e-4
assert abs(omegas[np.argmax(loss1)] / omega0 - 1) < 0.01
DIT = beta * NT / 4
tau_c = 1 / (CP * p_surface)
energy = np.linspace(-0.7, 0.7, 4001)
f_e = 1 / (1 + np.exp(beta * energy))
for x in (0.1, 1.0, 10.0):
    summed = trapezoid(beta * f_e * (1 - f_e) / (1 + 1j * x * (1 - f_e)), energy)
    assert abs(summed - np.log(1 + 1j * x) / (1j * x)) < 1e-6
z = 1j * omegas * tau_c
loss2, drop2 = peaks(omegas, terminal(cd0, q * DIT * np.log(1 + z) / z))
assert np.all(drop2 <= loss2 + 1e-5 * loss2.max())
peak_ratio = drop2.max() / loss2.max()
assert peak_ratio < 0.95

# Raise both gates by 0.3 V: trap step collapses, electron-layer step persists
v_trap = gate_voltage(psi0, NA, NT / 2)
v_layer = gate_voltage(psi_inv, na_inv, n_inv)
u_trap = static_trap_psi(v_trap + 0.3)
u_layer = brentq(lambda u: gate_voltage(u, na_inv, layer_density(u))
                 - v_layer - 0.3, 0.01, 1.5)
step_trap = step_height(depletion_cap(u_trap, NA), trap_branch(u_trap)[0])
layer_cap = q * (layer_density(u_layer + 1e-5) - layer_density(u_layer - 1e-5)) / 2e-5
step_layer = step_height(depletion_cap(u_layer, na_inv), layer_cap)
electrons_high = poisson(u_trap)[1]
assert step_trap < 0.05 * step0 and step_layer > step0
assert electrons_high < 1e-3 * NT


def midgap_frequency(gap):
    return CP * NV * np.exp(-beta * gap / 2) / (2 * np.pi)


assert midgap_frequency(GAP) > 100 * midgap_frequency(1.10)

M = 1e6
print(f"T = {T:.0f} K, kT/q = {1000/beta:.3f} mV, gap = {GAP:.2f} eV")
print(f"relative permittivity = {EPS_R:.0f}, Cox = {COX*M:.2f} uF/cm2")
print(f"NC = {NC:.1e}, NV = {NV:.1e}, doping NA = {NA:.1e} cm^-3")
print(f"traps NT = {NT:.1e} cm^-2, ET - EV = {ET:.2f} eV")
print(f"hole capture coefficient = {CP:.1e} cm3/s")
print(f"bulk EF - EV = {bulk_fermi(NA):.4f} eV")
print("At the trap-level crossing:")
print(f" psi = {psi0:.4f} V, gate voltage = {v_trap:.4f} V")
print(f" field = {field(psi0, NA):.4e} V/cm")
print(f" CD formula = {cd0*M:.4f}, Poisson = {cd_numeric*M:.4f} uF/cm2")
print(f" trap capacitance = {ct0*M:.4f} uF/cm2")
print(f" hole emission rate = {emission:.4e} 1/s")
print(f" branch rate 1/tau = {rate0:.4e} 1/s")
print(f" transition frequency = {omega0/(2*np.pi):.1f} Hz")
print(f" surface holes = {p_surface:.3e} cm^-3")
print(f" surface electrons = {n_surface:.3e} cm^-3")
print(f" real electron sheet density = {electron_sheet:.3e} cm^-2")
print(f" filled traps = {NT/2:.3e} cm^-2")
print(f" change from electron exchange = {100*exchange_change:.3f} %")
print("Electron layer giving the same admittance:")
print(f" mass = {MASS:.2f} m_e, subband above EC = {SUBBAND:.2f} eV")
print(f" doping = {na_inv:.3e} cm^-3, psi = {psi_inv:.4f} V")
print(f" electron sheet density = {n_inv:.3e} cm^-2")
print(f" supply rate = {supply:.3e} cm^-2 s^-1")
w_inv = eps / cd0
print(f" sqrt(ni2)*(eps/CD)/supply = {np.sqrt(ni2)*w_inv/supply:.2e} s")
print("Simulated C and G/omega (uF/cm2): trap | layer | formula")
for fr, a, b, c in comparison:
    print(f" {fr:8.1f} Hz: {a.real*M:.4f} {-a.imag*M:.4f} | "
          f"{b.real*M:.4f} {-b.imag*M:.4f} | {c.real*M:.4f} {-c.imag*M:.4f}")
print("C (uF/cm2) at 100 Hz, 1 kHz, 10 kHz, 100 kHz, 1 MHz:")
for name, u in (("valley", psi_valley), ("peak", psi_peak), ("peak+0.3V", psi_after)):
    v = gate_voltage(u, NA, NT * occupancy(u))
    cs = [trap_terminal(u, 2*np.pi*fr).real*M for fr in (1e2, 1e3, 1e4, 1e5, 1e6)]
    print(f" {name}: Vg = {v:.3f} V, psi = {u:.3f} V")
    print("  " + " ".join(f"{c:.4f}" for c in cs))
    print(f"  transition frequency = {transition_rate(u)/(2*np.pi):.4g} Hz")
print(f"Single level: capacitance step = {step0*M:.4f} uF/cm2")
print(f" peak G/omega = {loss1.max()*M:.4f} uF/cm2")
print(f" peak -dC/dln(omega) = {drop1.max()*M:.4f} uF/cm2")
print(f"Uniform continuum D = {DIT:.3e} cm^-2 eV^-1")
print(f" peak G/omega = {loss2.max()*M:.4f} uF/cm2")
print(f" peak -dC/dln(omega) = {drop2.max()*M:.4f} uF/cm2")
print(f" ratio of peaks = {peak_ratio:.4f}")
print("Gate raised by 0.3 V from the matched bias:")
print(f" trap step = {step_trap*M:.5f} uF/cm2")
print(f" electron-layer step = {step_layer*M:.4f} uF/cm2")
print(f" real electrons in trap device = {electrons_high:.3e} cm^-2")
print(f"Midgap emission/(2 pi), gap {GAP:.2f} eV = {midgap_frequency(GAP):.1f} Hz")
print(f"Midgap emission/(2 pi), gap 1.10 eV = {midgap_frequency(1.10):.3f} Hz")
print("PASS")
```

Running it gives:

```
T = 300 K, kT/q = 25.852 mV, gap = 0.75 eV
relative permittivity = 14, Cox = 1.00 uF/cm2
NC = 2.0e+17, NV = 8.0e+18, doping NA = 1.0e+17 cm^-3
traps NT = 1.0e+12 cm^-2, ET - EV = 0.35 eV
hole capture coefficient = 1.0e-09 cm3/s
bulk EF - EV = 0.1133 eV
At the trap-level crossing:
 psi = 0.2367 V, gate voltage = 0.4083 V
 field = 7.3830e+04 V/cm
 CD formula = 0.2170, Poisson = 0.2170 uF/cm2
 trap capacitance = 1.5494 uF/cm2
 hole emission rate = 1.0552e+04 1/s
 branch rate 1/tau = 2.1105e+04 1/s
 transition frequency = 7635.2 Hz
 surface holes = 1.055e+13 cm^-3
 surface electrons = 3.814e+10 cm^-3
 real electron sheet density = 1.439e+04 cm^-2
 filled traps = 5.000e+11 cm^-2
 change from electron exchange = 0.177 %
Electron layer giving the same admittance:
 mass = 0.04 m_e, subband above EC = 0.10 eV
 doping = 3.565e+17 cm^-3, psi = 0.7778 V
 electron sheet density = 3.734e+11 cm^-2
 supply rate = 7.881e+15 cm^-2 s^-1
 sqrt(ni2)*(eps/CD)/supply = 4.60e-10 s
Simulated C and G/omega (uF/cm2): trap | layer | formula
   2290.6 Hz: 0.6005 0.1267 | 0.6005 0.1267 | 0.6005 0.1267
   7635.2 Hz: 0.4084 0.2301 | 0.4084 0.2301 | 0.4084 0.2301
  22905.7 Hz: 0.2243 0.1381 | 0.2243 0.1381 | 0.2243 0.1381
C (uF/cm2) at 100 Hz, 1 kHz, 10 kHz, 100 kHz, 1 MHz:
 valley: Vg = 0.170 V, psi = 0.111 V
  0.2771 0.2771 0.2770 0.2731 0.2532
  transition frequency = 2.301e+05 Hz
 peak: Vg = 0.407 V, psi = 0.236 V
  0.6385 0.6309 0.3500 0.1812 0.1785
  transition frequency = 7711 Hz
 peak+0.3V: Vg = 0.707 V, psi = 0.421 V
  0.1404 0.1394 0.1369 0.1368 0.1368
  transition frequency = 1688 Hz
Single level: capacitance step = 0.4602 uF/cm2
 peak G/omega = 0.2301 uF/cm2
 peak -dC/dln(omega) = 0.2301 uF/cm2
Uniform continuum D = 9.670e+12 cm^-2 eV^-1
 peak G/omega = 0.1718 uF/cm2
 peak -dC/dln(omega) = 0.1426 uF/cm2
 ratio of peaks = 0.8297
Gate raised by 0.3 V from the matched bias:
 trap step = 0.00345 uF/cm2
 electron-layer step = 0.5674 uF/cm2
 real electrons in trap device = 1.343e+07 cm^-2
Midgap emission/(2 pi), gap 0.75 eV = 638.5 Hz
Midgap emission/(2 pi), gap 1.10 eV = 0.733 Hz
PASS
```
